\section*{The angle of maximum sputtering yield in the Yamamura formula}

\section*{Problem}

Ions of fixed species and energy strike a flat target at an angle $\theta$ from the surface normal, with $0\le\theta<90^\circ$. The sputtering yield $Y(\theta)$ is the mean number of target atoms removed per incident ion. Its dependence on angle is described by the Yamamura formula
\begin{equation}
S(\theta)\equiv\frac{Y(\theta)}{Y(0)}=(\cos\theta)^{-f}\exp\left[-\Sigma\left(\frac{1}{\cos\theta}-1\right)\right],
\label{eq:S}
\end{equation}
where $f>0$ and $\Sigma\ge 0$ are dimensionless fit parameters that do not depend on $\theta$.

\begin{enumerate}
\item Find the condition on $f$ and $\Sigma$ under which the yield has a maximum at oblique incidence. Locate this maximum, show that it is global, and find its height. Say what happens when the condition is not met.
\item Determine the behaviour of $S$ near normal incidence and the sharpness of the oblique maximum.
\item Beyond the maximum the yield falls again. At what angle does it return to its value at normal incidence?
\item A broad, uniform beam of fixed flux erodes the target. At what angle is the depth removed per unit time, measured along the surface normal, largest?
\item Evaluate the results for $f=2$, $\Sigma=0.5$ and $Y(0)=1.5$ atoms per ion. These are round model values, not those of a particular material.
\end{enumerate}

\section*{Solution}

\subsection*{1. Position and height of the maximum}

The angle enters only through $1/\cos\theta$, so let
\begin{equation}
x=\frac{1}{\cos\theta},\qquad 1\le x<\infty .
\end{equation}
As $\theta$ rises from $0$ towards $90^\circ$, $x$ rises strictly from $1$ to infinity, and each $x$ belongs to one angle. In this variable $S=x^{f}e^{-\Sigma(x-1)}$. Since the logarithm is an increasing function, $S$ is largest where
\begin{equation}
L(x)\equiv\ln S=f\ln x-\Sigma(x-1)
\label{eq:L}
\end{equation}
is largest. Its derivative is
\begin{equation}
\frac{dL}{dx}=\frac{f}{x}-\Sigma .
\label{eq:dL}
\end{equation}

Take $\Sigma>0$ first. The derivative vanishes at the single point $x_m=f/\Sigma$, and with this symbol it can be written
\begin{equation}
\frac{dL}{dx}=\frac{\Sigma}{x}\,(x_m-x).
\end{equation}
The point $x_m$ lies inside the physical range $x>1$ if and only if $f>\Sigma$. In that case $L$ rises for $1\le x<x_m$ and falls for all $x>x_m$. The maximum is therefore unique and global, and it lies at
\begin{equation}
\boxed{\;\cos\theta_m=\frac{\Sigma}{f},\qquad f>\Sigma>0.\;}
\label{eq:peak}
\end{equation}
Inserting $x_m=f/\Sigma$ in \eqref{eq:L}, with $\Sigma(x_m-1)=f-\Sigma$, gives the height
\begin{equation}
S_m=\left(\frac{f}{\Sigma}\right)^{f}e^{-(f-\Sigma)} .
\label{eq:height}
\end{equation}
It exceeds 1, because $L$ starts from $L(1)=0$ and rises up to $x_m$.

The maximum is a balance between two factors. In the usual interpretation, the power $x^f$ represents the gain in yield as the ion path tilts and more of the energy is deposited near the surface, and the exponential represents the loss towards grazing incidence, where more ions are reflected before they deposit much energy. The formula is a fit and does not by itself separate these processes. From \eqref{eq:dL}, the relative gain per unit $x$ is $f/x$, which decreases, while the relative loss per unit $x$ is the constant $\Sigma$. The maximum lies where the two are equal.

The other cases follow from \eqref{eq:dL} as well.
\begin{itemize}
\item If $0<f\le\Sigma$, then $f/x<f\le\Sigma$ for every $x>1$. The derivative is negative, the yield falls throughout, and its largest value is at normal incidence.
\item If $\Sigma=0$, then $S=x^f$ grows without bound towards grazing incidence and there is no maximum. The condition $f>\Sigma$ alone is thus not sufficient; $\Sigma>0$ is needed too.
\end{itemize}
For any $\Sigma>0$ the yield vanishes at grazing incidence. To see this, write $L=\Sigma+x\left(f\,\frac{\ln x}{x}-\Sigma\right)$. Since $\ln x/x\to0$, the bracket tends to $-\Sigma$ and $L\to-\infty$.

Two limits show the range of \eqref{eq:peak}. As $\Sigma\to f$ from below, $\cos\theta_m\to1$ and $S_m\to1$, so the oblique maximum merges with normal incidence. As $\Sigma\to0$ at fixed $f$, the maximum moves to grazing incidence and its height grows as $[f/(e\Sigma)]^f$.

Equation \eqref{eq:peak} can also be read backwards. If the angle of maximum yield is known, then $\Sigma=f\cos\theta_m$, and only $f$ remains to be fitted.

\subsection*{2. Normal incidence and sharpness of the peak}

From $x=1/\cos\theta$ one has $dx/d\theta=\sin\theta/\cos^2\theta=x\tan\theta$. The chain rule gives
\begin{equation}
\frac{dL}{d\theta}=\left(\frac{f}{x}-\Sigma\right)x\tan\theta=\tan\theta\,(f-\Sigma x).
\label{eq:dtheta}
\end{equation}
The factor $\tan\theta$ makes $\theta=0$ a stationary point for every $f$ and $\Sigma$. Setting the derivative with respect to $\theta$ to zero thus gives two candidates when $f>\Sigma>0$, and their character must be determined.

Let $u=x-1$, which for small angles (in radians) is $u=\theta^2/2+O(\theta^4)$. With $\ln(1+u)=u-u^2/2+O(u^3)$,
\begin{equation}
L=(f-\Sigma)\,u-\frac{f}{2}u^2+O(u^3).
\end{equation}
If $f\ne\Sigma$, the first term dominates, and $S=e^L$ becomes
\begin{equation}
S= 1+\frac{f-\Sigma}{2}\,\theta^2+O(\theta^4).
\end{equation}
Normal incidence is a local minimum for $f>\Sigma$ and a maximum for $f<\Sigma$. If $f=\Sigma$, the first term is absent and $S= 1-f\theta^4/8+O(\theta^6)$, which is a maximum flatter than a parabola.

For the oblique peak, differentiate \eqref{eq:dtheta} once more:
\begin{equation}
\frac{d^2L}{d\theta^2}=\frac{f-\Sigma x}{\cos^2\theta}-\Sigma x\tan^2\theta .
\label{eq:second}
\end{equation}
At the peak $\Sigma x_m=f$. The first term vanishes and the second is $-f\tan^2\theta_m$. To second order in $\delta=\theta-\theta_m$, in radians,
\begin{equation}
\frac{S}{S_m}\approx\exp\left(-\frac{f}{2}\tan^2\theta_m\,\delta^2\right),\qquad \tan^2\theta_m=\frac{f^2}{\Sigma^2}-1 .
\label{eq:sharp}
\end{equation}
At given $f$, the curvature of $\ln S$ at the maximum is larger in magnitude the closer the peak lies to grazing incidence. This describes the immediate neighbourhood of the maximum, not the width of the whole peak.

The third derivative shows the asymmetry. Differentiating \eqref{eq:second} and then setting $\Sigma x=f$, so that every term still containing $f-\Sigma x$ drops out, leaves
\begin{align}
\left.\frac{d^3L}{d\theta^3}\right|_{\theta_m}
&=-\frac{f\tan\theta_m}{\cos^2\theta_m}-f\tan^3\theta_m-\frac{2f\tan\theta_m}{\cos^2\theta_m}\nonumber\\
&=-f\tan\theta_m\,(3+4\tan^2\theta_m).
\end{align}
The first term comes from the derivative of $f-\Sigma x$, the second from that of $x$ in $\Sigma x\tan^2\theta$, and the third from that of $\tan^2\theta$. The last line uses $1/\cos^2\theta_m=1+\tan^2\theta_m$. The result is negative, so close to the peak the yield falls faster on the grazing side than on the normal side.

\subsection*{3. Return to the normal-incidence yield}

Let $f>\Sigma>0$ and $s=\Sigma/f$, so that $0<s<1$. The condition $S=1$ means $L=0$, or
\begin{equation}
\ln x=s(x-1).
\end{equation}
One root is $x=1$. Because $L$ rises from zero to a positive maximum and then falls to $-\infty$, there is exactly one other root $x_r$, and $x_r>x_m$. To find it, exponentiate, multiply by $e^{-sx}$, and then multiply by $-s$:
\begin{equation}
x=e^{sx-s}\;\Rightarrow\; x\,e^{-sx}=e^{-s}\;\Rightarrow\;(-sx)\,e^{-sx}=-s\,e^{-s}.
\end{equation}
The Lambert function $W$ is defined by $W(z)e^{W(z)}=z$. For $-1/e<z<0$ it has two real values, one between $-1$ and $0$ and the other, called $W_{-1}$, below $-1$. Here $z=-se^{-s}$ lies in this interval. The value $-sx=-s$ lies between $-1$ and $0$ and is the known root $x=1$. The other value gives
\begin{equation}
x_r=\frac{1}{\cos\theta_r}=-\frac{1}{s}\,W_{-1}\!\left(-s\,e^{-s}\right).
\label{eq:return}
\end{equation}

\subsection*{4. The angle of fastest erosion}

Let $J$ be the number of ions per unit time and per unit area perpendicular to the beam. A surface area $A$ tilted by $\theta$ presents the area $A\cos\theta$ to the beam and receives $JA\cos\theta$ ions per unit time. With $n$ target atoms per unit volume, the surface recedes along its normal at the speed
\begin{equation}
v(\theta)=\frac{J\cos\theta\,Y(\theta)}{n}.
\end{equation}
Relative to normal incidence this is
\begin{equation}
R(\theta)\equiv\frac{v(\theta)}{v(0)}=S\cos\theta=x^{f-1}e^{-\Sigma(x-1)} .
\end{equation}
The power is now $f-1$ instead of $f$, while $\Sigma$ is unchanged. The derivative of $\ln R$ is $(f-1)/x-\Sigma$, and the argument of part 1 gives
\begin{equation}
\cos\theta_R=\frac{\Sigma}{f-1},\qquad f>\Sigma+1,\quad \Sigma>0 .
\label{eq:rate}
\end{equation}
Since $\Sigma/(f-1)>\Sigma/f$, erosion is fastest at a smaller angle than that of the largest yield per ion. If $\Sigma>0$ and $f\le\Sigma+1$, then $(f-1)/x-\Sigma<0$ for all $x>1$, and erosion is fastest at normal incidence. For $0<\Sigma<f\le\Sigma+1$ the yield per ion thus has an oblique maximum although the erosion rate has none.

\subsection*{5. Numerical values}

For $f=2$ and $\Sigma=0.5$ the condition $f>\Sigma>0$ holds, and
\begin{equation}
\cos\theta_m=\frac{0.5}{2}=0.25,\qquad \theta_m=75.5^\circ .
\end{equation}
The height of the peak is
\begin{equation}
S_m=4^2e^{-1.5}=3.57,\qquad Y(\theta_m)=1.5\times3.570=5.36\ \text{atoms per ion}.
\end{equation}

For the sharpness, $\tan^2\theta_m=4^2-1=15$ and $f\tan^2\theta_m=30$. At $2^\circ$ from the peak, \eqref{eq:sharp} gives $S/S_m=0.982$. The full formula gives $0.985$ on the normal side and $0.978$ on the grazing side, in the order required by the negative third derivative. An alignment error of $2^\circ$ thus costs about 2\% of the peak yield.

Equation \eqref{eq:return} with $s=0.25$ gives $x_r=10.35$, or $\theta_r=84.5^\circ$. The yield loses its whole gain within about $9^\circ$ beyond the peak.

For the erosion rate, $f=2$ exceeds $\Sigma+1=1.5$, so that
\begin{equation}
\cos\theta_R=\frac{0.5}{2-1}=0.5,\qquad \theta_R=60^\circ,\qquad R(\theta_R)=2\,e^{-0.5}=1.21 .
\end{equation}
At the angle of maximum yield the rate is only $R(\theta_m)=3.570\times0.25=0.89$. Each ion there removes more than three times as many atoms as at normal incidence, but the surface receives a quarter of the ions per unit area, and it recedes more slowly than an untilted one.

\begin{center}
\begin{tabular}{ccc}
$\theta$ & $S$ & $R=S\cos\theta$\\[2pt]
$0^\circ$ & 1.00 & 1.00\\
$45^\circ$ & 1.63 & 1.15\\
$60^\circ$ & 2.43 & 1.21\\
$70^\circ$ & 3.27 & 1.12\\
$75^\circ$ & 3.57 & 0.92\\
$80^\circ$ & 3.07 & 0.53\\
$85^\circ$ & 0.70 & 0.06
\end{tabular}
\end{center}

As a test of \eqref{eq:peak}, the maximum of \eqref{eq:S} was also located by a direct search over the angle, without derivatives, for five pairs of parameters with $f>\Sigma>0$. The largest difference from $\arccos(\Sigma/f)$ was $7\times10^{-9}$ rad, as the numerical output shows.

These results locate the maximum of a fitted function. They carry over to a real target as far as \eqref{eq:S} describes it with constant $f$ and $\Sigma$. A rough surface presents a spread of local angles to the beam, and a change of ion energy or of surface composition can change both parameters. In such cases $\Sigma/f$ from one fit need not give the angle of maximum yield.

\section*{Computed results}
\begin{verbatim}
f = 2.0, Sigma = 0.5 (dimensionless)
normal-incidence yield Y(0) = 1.50 atoms/ion
cos(theta) at searched yield peak = 0.25000
Sigma/f = 0.25000
yield peak angle = 75.52 deg
relative peak yield S_m = 3.5701
absolute peak yield = 5.355 atoms/ion
f*tan^2(theta_m) = 30.000 rad^-2
S/S_m 2 deg below peak = 0.9848
S/S_m 2 deg above peak = 0.9779
S/S_m at 2 deg, quadratic estimate = 0.9819
1/cos(theta) where S returns to 1 = 10.3467
angle where S returns to 1 = 84.45 deg
S at 89 deg = 1.96e-09
erosion-rate peak angle = 60.00 deg
relative peak rate = 1.2131
S at rate peak = 2.4261
relative rate at yield peak = 0.8925
theta (deg), S, S*cos(theta):
   0  1.0000  1.0000
  30  1.2341  1.0688
  45  1.6259  1.1497
  60  2.4261  1.2131
  70  3.2670  1.1174
  75  3.5658  0.9229
  80  3.0712  0.5333
  85  0.7000  0.0610
largest peak-angle error, 5 pairs = 7.1e-09 rad
\end{verbatim}
